# Electron count of bridging sulfur on germanium and gallium arsenide (001)

## Problem

A (001) surface of a diamond or zincblende crystal is cut without reconstruction. Each surface atom keeps two bonds to the layer below and has two broken bonds. A monolayer of sulfur is added, one atom per surface atom, and each sulfur bridges two neighbouring surface atoms. The surface cell has area $a^2/2$, where $a$ is the cubic lattice constant.

The surface has a closed shell if its electrons fill all bonding and lone-pair bands, leave all higher bands empty, and a gap separates the two sets. Let $m$ be the number of electrons per sulfur atom that a neutral surface lacks for this filling. A negative $m$ is an excess.

1. Estimate $m$ for germanium and for gallium-terminated gallium arsenide.
2. Find $m$ exactly, without assuming how a bond's electrons are divided between its atoms.
3. Show, in a bond-orbital model, that the bands being counted are separated from the rest by a gap.
4. Decide whether donors in the semiconductor could supply any missing electrons.

For numbers, take $a=0.57$ nm, relative permittivity 13 and $10^{18}$ donors per cm$^3$. The energy parameters are given below, under "Numbers for the model". All are round values.

## First estimate by scaling

Germanium is the natural reference. Each of its four bonds takes one of its four valence electrons, so two broken bonds hold two electrons. Sulfur brings six. The total of eight matches two S–Ge bonds and two lone pairs, with two electrons in each. The estimate for germanium is therefore $m\approx0$.

Now change the valence $Z$ of the surface atom. The deficit should grow with the mismatch $4-Z$:

$$
m\sim c\,(4-Z),
$$

with $c$ of order one. Gallium has $Z=3$, one electron fewer than germanium. If the whole difference is charged to the surface, then $c=1$ and $m\approx1$. Multiplied by the sulfur density $2/a^2=6.16\times10^{14}$ cm$^{-2}$, this is about $6\times10^{14}$ missing electrons per cm$^2$. Scaling gives the sign and the order of magnitude, but it does not fix $c$.

## Exact solution

### The local count

In bulk GaAs every bond joins a gallium and an arsenic atom and holds two electrons. If each atom shares its valence electrons equally among its four bonds, gallium gives $3/4$ and arsenic $5/4$, which add to two. A broken bond on an atom of valence $Z$ then carries $Z/4$ electrons. With eight electrons needed and six brought by sulfur,

$$
m=8-6-2\,\frac Z4=2-\frac Z2 .
$$

The equal sharing is a convention of bookkeeping. A whole slab gives the same result without it.

### The slab count

Take $N$ substrate layers, with $N$ odd, and put sulfur on both faces. Both outer layers then consist of the same element, of valence $Z$. There are $(N+1)/2$ such layers, and $(N-1)/2$ layers of the partner, of valence $8-Z$. Per surface cell the substrate has

$$
\frac{Z(N+1)}2+\frac{(8-Z)(N-1)}2=4N+Z-4
$$

valence electrons, since the terms $\pm ZN/2$ cancel. The two sulfur atoms add 12, so the slab has $4N+Z+8$.

Neighbouring substrate layers are joined by two bonds per cell, which makes $2(N-1)$ inner bonds. The two faces add four S–substrate bonds and four lone pairs. The number of bands to fill is

$$
M=2(N-1)+4+4=2N+6,
$$

and they hold $2M=4N+12$ electrons. The slab lacks

$$
(4N+12)-(4N+Z+8)=4-Z .
$$

A fourfold rotation about the surface normal, combined with reflection in the middle layer, carries one face into the other. The faces are equivalent, so each has half of the deficit:

$$
m=\frac{4-Z}{2}.
$$

| Surface atom | $Z$ | $m$ per sulfur |
|---|---:|---:|
| Ge | 4 | 0 |
| Ga | 3 | $+1/2$ |
| As | 5 | $-1/2$ |

The half electron is an average filling of bands. No individual sulfur atom has to carry a half-integer charge, and the slab as a whole is neutral. The count fixes how many electrons are missing per face, not where the empty states lie. How unequally the electrons of a bond are distributed in space does not enter.

### Why the counted bands are separate

The count gives a closed shell only if a gap follows band $M$. Give every atom four $sp^3$ hybrids, directed along its bonds. Two hybrids that point at each other are coupled by $-V$. Let $\epsilon_s$ and $\epsilon_p$ be the common substrate levels, and define

$$
h=\frac{\epsilon_p-\epsilon_s}{2},\qquad
E_0=\frac{\epsilon_p+\epsilon_s}{2}.
$$

In GaAs both levels are shifted by $+D$ on gallium and by $-D$ on arsenic; in germanium $D=0$. Measured from $E_0$, the substrate Hamiltonian has two parts:

$$
H_{\rm sub}-E_0=K_0+A .
$$

$K_0$ contains the bond couplings and the shifts $\pm D$. $A$ has eigenvalue $-h$ on each $s$ orbital and $+h$ on each $p$ orbital. For one inner bond,

$$
K_0=\begin{pmatrix}D&-V\\-V&-D\end{pmatrix},
\qquad \text{eigenvalues }\pm W,\quad W=\sqrt{V^2+D^2}.
$$

**The bulk.** All bonds are inner bonds, so $K_0$ changes the length of any normalized vector to $W$. The term $A-(E-E_0)$ can remove at most $h+|E-E_0|$ of that length. There is consequently no level with

$$
|E-E_0|<W-h .
$$

The ends of this interval are reached at zero wavevector. There, pure $s$ states on the two sublattices couple with strength $V$ and give $\epsilon_s\pm W$, while pure $p$ states give $\epsilon_p\pm W$. The gap runs from $\epsilon_p-W$ to $\epsilon_s+W$, and its width is $2(W-h)$. It is open if $W>h$.

**Eliminating sulfur.** Let $B$ couple the substrate to sulfur, whose own Hamiltonian is $H_S$. At an energy $E$ in the bulk gap the sulfur amplitudes obey

$$
B^\dagger c+(H_S-E)c_S=0
\quad\Rightarrow\quad
c_S=(E-H_S)^{-1}B^\dagger c .
$$

Inserting this in the substrate equation $(H_{\rm sub}-E)c+Bc_S=0$ gives an effective substrate matrix

$$
F(E)=H_{\rm sub}-E+Q(E),\qquad
Q(E)=B(E-H_S)^{-1}B^\dagger .
$$

Assume that both sulfur levels, $\epsilon_s^S<\epsilon_p^S$, lie below $E$. Write $g_s=1/(E-\epsilon_s^S)$ and $g_p=1/(E-\epsilon_p^S)$, so that $g_p>g_s>0$. Each hybrid has amplitude $1/2$ on the $s$ orbital. Between the two bonding hybrids of one sulfur, the inverse matrix is

$$
\begin{pmatrix}
\frac34g_p+\frac14g_s & \frac14(g_s-g_p)\\
\frac14(g_s-g_p) & \frac34g_p+\frac14g_s
\end{pmatrix}.
$$

Its eigenvalues are $(g_p+g_s)/2$ for the sum of the hybrids and $g_p$ for their difference. Each bonding hybrid couples to one outer substrate hybrid with strength $V$; the Bloch phases do not change the eigenvalues. The outer substrate hybrids are therefore raised by at least

$$
P(E)=\frac{V^2}{2}\left(\frac1{E-\epsilon_p^S}+\frac1{E-\epsilon_s^S}\right).
$$

This is level repulsion: sulfur lies below the gap and pushes the former broken-bond states upwards.

**Counting the levels.** Let $\delta$ be the shift of the surface atom: $0$ for Ge, $+D$ for Ga and $-D$ for As. In $K=K_0+Q(E)$ the inner bonds still have eigenvalues $\pm W$, and the outer hybrids have eigenvalues of at least $P+\delta$. Suppose that

$$
P(E)+\delta>W .
$$

Then $K$ has no eigenvalue between $-W$ and $W$, and it has one negative eigenvalue per inner bond, $2(N-1)$ in all. Now follow

$$
K+t\,[A-(E-E_0)],\qquad 0\le t\le1 .
$$

The added term has norm at most $h+|E-E_0|$, which is less than $W$ inside the bulk gap. No eigenvalue can pass through zero, so at $t=1$ the matrix $F(E)$ still has $2(N-1)$ negative eigenvalues.

To restore sulfur, set $S=H_S-E$ and use the identity

$$
H-E=T^\dagger
\begin{pmatrix}F&0\\0&S\end{pmatrix}T,
\qquad
T=\begin{pmatrix}1&0\\S^{-1}B^\dagger&1\end{pmatrix}.
$$

Multiplying out gives $F+BS^{-1}B^\dagger=H_{\rm sub}-E$ in the upper left block, as required. Because $T$ is invertible, both sides have the same number of negative eigenvalues. $S$ has four for each of the two sulfur atoms. The number of levels below $E$ is

$$
2(N-1)+8=2N+6=M
$$

at every wavevector and for every $E$ in the bulk gap. Germanium has the electrons to fill these bands; the gallium-terminated slab is one short.

### Numbers for the model

Relative to the germanium $p$ level, take $\epsilon_s=-8$ eV, $\epsilon_p=0$, $V=4.4$ eV and, for GaAs, $D=1.5$ eV. The sulfur levels are $-14$ and $-5$ eV. Then $h=4$ eV and $E_0=-4$ eV.

For germanium $W=4.40$ eV, and the bulk gap is $2(4.40-4.00)=0.80$ eV. For GaAs $W=\sqrt{4.4^2+1.5^2}=4.65$ eV, and the gap is 1.30 eV. Since $P(E)$ falls with energy, the upper gap edge is the worst case. For germanium this edge is at $-3.6$ eV:

$$
P=\frac{4.4^2}{2}\left(\frac1{1.4}+\frac1{10.4}\right)=7.85\ \text{eV}>4.40\ \text{eV}.
$$

At the GaAs edge $P=6.78$ eV. The condition reads $6.78+1.50=8.28>4.65$ for gallium termination and $6.78-1.50=5.28>4.65$ for arsenic termination, in eV. It holds in all three cases.

Diagonalizing slabs of nine substrate layers gives 24 bands below the gap, in agreement with $2\times9+6$. They hold 48 electrons. The slabs contain 48 for Ge, 47 for Ga termination and 49 for As termination. Divided between two faces, the differences are $0$, $+1/2$ and $-1/2$.

### When the count fails

The proof assumed that the sulfur $p$ level lies below the gap. Raise it above the gap, to $-3$ eV on germanium, and repeat the count at $E_0=-4$ eV. Each sulfur now has one level below $E_0$ instead of four. Also $g_p=-1$ eV$^{-1}$ and $g_s=0.1$ eV$^{-1}$, so the two eigenvalues of $Q$ are

$$
19.36\times\frac{-1+0.1}{2}=-8.7\ \text{eV},\qquad
19.36\times(-1)=-19.4\ \text{eV}.
$$

Both lie below $-W$, so two outer hybrid combinations per face now count as negative. Each face supplies $1+2=3$ levels instead of four, and the total falls from 24 to 22, as diagonalization also gives. Eight electrons per sulfur is thus a statement about energies as well as about chemical valence. The value $-5$ eV is a choice, only 0.35 to 0.6 eV below the valence edge. Free-atom levels in the local density approximation put sulfur $3p$ about 3 eV below germanium $4p$, which in this model is the failing case. With the fuller couplings of the next paragraph the valence edge lies higher, near $-2$ eV, and bands 24 and 25 of the nine-layer germanium slab stay 1.0 eV apart even with the sulfur level at $-3$ eV.

The model also omits couplings between hybrids that do not face each other. A rough full set of nearest-neighbour $s$ and $p$ couplings, applied to the same nine-layer slabs, leaves bands 24 and 25 separated on the sampled wavevectors. The separation changes from 1.01 to 0.88 eV for Ge and from 1.56 to 1.73 eV for Ga termination. This set also changes the coupling of facing hybrids, from 4.4 eV to $(1.8+2\sqrt3\times1.9+3\times2.8)/4=4.2$ eV, so the changes are not due to the omitted couplings alone. These separations depend on thickness: at 29 layers they fall to about 0.74 and 1.62 eV. For arsenic termination the full set gives 0.70 eV at nine layers. Bands $M$ and $M+1$ stay separated, but the bulk gap is no longer free of levels. With the full set, band $M+1$ of the 29-layer slabs begins below the bulk conduction edge, by about 0.4 eV for Ge, 0.2 eV for Ga termination and 1.1 eV for As termination. Coupling between neighbouring sulfur atoms, 0.40 nm apart, is omitted from both sets. A $pp\sigma$ coupling of about 0.3 eV, the size found for two stacked H$_2$S molecules at this distance, lifts the top of the lone-pair band of the bond-only model to $-4.4$ eV. That is the valence edge of Ge and 0.25 eV inside the GaAs gap.

### Can donors supply the missing electrons?

On the gallium-terminated surface the missing density is

$$
n_m=\frac{1/2}{a^2/2}=\frac1{a^2}=3.08\times10^{14}\ \text{cm}^{-2},
$$

equivalent to 49 µC/cm$^2$. Suppose that a layer of width $w$, with donor density $N_d$, gives up all its electrons to the surface. At depth $x$ the field has magnitude $eN_d(w-x)/\varepsilon$, where $\varepsilon$ is the permittivity. Integration from $0$ to $w$ gives the band bending in volts,

$$
\phi=\frac{eN_dw^2}{2\varepsilon},
\qquad
n_d=N_dw=\sqrt{\frac{2\varepsilon N_d\phi}{e}} .
$$

If the shell is to be filled, the bending can be at most about the gap. Beyond that, the valence-band top at the surface would lie above the Fermi level of the n-type interior, and some of the states to be filled would stay empty. With $\phi=1.30$ V and $N_d=10^{18}$ cm$^{-3}$, the width is 43 nm and

$$
n_d=4.3\times10^{12}\ \text{cm}^{-2},
$$

which is 1.4 percent of $n_m$. Because $n_d\propto\sqrt{N_d}$, full supply at the same bending would need a doping higher by $(1/0.014)^2\approx5000$, or about $5\times10^{21}$ cm$^{-3}$. The layer would then be only 0.6 nm wide, so this figure shows a scale and lies outside the range of the depletion picture. The field at the surface would be 43 MV/cm, about a hundred times a rough breakdown field of 0.4 MV/cm. That breakdown figure is for wide, lightly doped layers. The 43 nm layer above already has 0.60 MV/cm at its surface, but a drop of 1.3 V gives a carrier too little energy to start an avalanche. Ordinary doping cannot close this shell.

In a band picture, the ideal gallium-terminated slab therefore keeps partly filled bands. In the model the empty states are at the top of the valence bands and are mostly not surface states. In the nine-layer slab about 90 percent of the hole lies below the outer gallium layers and at most a few percent on sulfur. The model has no electrostatics, which would draw the holes towards the surface, so it does not settle where they sit. For a single face of a thick crystal, spin polarization alone does not change this: half an electron per surface cell is missing there, whereas a filled band of one spin holds a whole electron per cell. The slab with two such faces lacks one whole electron per cell, so for a thin slab this counting argument does not exclude a spin-polarized filling. A larger surface cell, with or without spin polarization, or a different composition could change it; the present count does not choose among them.

## Comparison of the two results

| Surface | Scaling, $c=1$ | Exact $m$ |
|---|---:|---:|
| Ge | 0 | 0 |
| Ga-terminated GaAs | 1 | $1/2$ |
| As-terminated GaAs | $-1$ | $-1/2$ |

The estimate has the right zero, sign and linear dependence on $Z$, but for GaAs it is twice the exact value. The slab shows where the factor comes from. Relative to four electrons per atom, the layers of a gallium-terminated slab lack $+1,-1,+1,\ldots,+1$. The sum is one, shared by two faces. In terms of bonds, two of the four bonds of a surface gallium atom lead inwards, where arsenic makes up the shortage. The two that lead to sulfur leave it uncompensated, so $c=2/4=1/2$.

An even number of GaAs layers has one gallium and one arsenic face. Its total deficit is $1/2-1/2=0$, which the eight-layer slab confirms. A filled total therefore does not show that each face is closed by itself. Filling the bands of both faces moves half an electron per cell from the arsenic face to the gallium face, and the model leaves out the electric field this creates. At 43 MV/cm the drop across eight layers would be about 4 V, more than the gap, so a complete transfer could not persist.

## Relation to real surfaces

The lattice constant suits both semiconductors, and the model gaps of 0.80 and 1.30 eV are near the rough room-temperature values of 0.7 eV for Ge and 1.4 eV for GaAs. One assumption that a real surface can violate is a complete, ordered bridging layer. If one percent of the sulfur atoms were absent from germanium, $6.2\times10^{12}$ sites per cm$^2$ would be empty, with two broken bonds at each. That makes $1.2\times10^{13}$ broken bonds per cm$^2$, unless the surface atoms rebond. A closed shell for the ideal layer is thus no guarantee of a low defect density in a gate stack. Nor does the count show that the unreconstructed structure is the stable one, since it compares no total energies. The numerical output below lists the values for all three terminations.

## Computed values

```
MODEL INPUTS (round values)
Bond coupling V = 4.40 eV; polar shift D = 1.50 eV
Common s, p levels = -8.00, 0.00 eV
Sulfur s, p levels = -14.00, -5.00 eV
Half s-p splitting h = 4.00 eV; mid-gap E0 = -4.00 eV
BULK GAP AND SULFUR PUSH
Ge surface: W = 4.400 eV, bulk gap = 0.800 eV
  edges -4.400, -3.600 eV; least push P = 7.85 eV
Ga surface: W = 4.649 eV, bulk gap = 1.297 eV
  edges -4.649, -3.351 eV; least push P = 6.78 eV
As surface: W = 4.649 eV, bulk gap = 1.297 eV
  edges -4.649, -3.351 eV; least push P = 6.78 eV
SLABS WITH SULFUR ON BOTH FACES
Ge, 9 layers: 24 bands below gap, 48 electrons
  missing per S = +0.00 e; slab gap = 1.006 eV
Ga, 9 layers: 24 bands below gap, 47 electrons
  missing per S = +0.50 e; slab gap = 1.564 eV
As, 9 layers: 24 bands below gap, 49 electrons
  missing per S = -0.50 e; slab gap = 1.334 eV
Ga face + As face, 8 layers: total missing = +0 e
Control, S p level at -3.0 eV on Ge: 22 bands below E0, not 24
NEGLECTED NEIGHBOUR COUPLINGS (9 layers)
Full set ss, sp, pp-sigma, pp-pi = -1.8, 1.9, 2.8, -0.7 eV
Ge, fraction 0.5: band 24-25 separation +0.954 eV, least direct 0.954 eV
Ge, fraction 1.0: band 24-25 separation +0.875 eV, least direct 0.875 eV
Ga, fraction 0.5: band 24-25 separation +1.598 eV, least direct 1.598 eV
Ga, fraction 1.0: band 24-25 separation +1.729 eV, least direct 1.729 eV
GALLIUM-TERMINATED SURFACE: SIZE OF THE DEFICIT
Lattice constant = 0.57 nm; cell area = 0.1625 nm2
Sulfur density = 6.156e+14 cm-2
Missing electrons = 3.078e+14 cm-2
Equivalent charge = 49.3 uC/cm2
Relative permittivity = 13; field if donors paid = 42.8 MV/cm
Rough breakdown field = 0.4 MV/cm; ratio = 107
Donors = 1.0e+18 cm-3; band bending = 1.297 V
Depletion width = 43.2 nm; supplied = 4.32e+12 cm-2
Share of deficit supplied = 1.40 percent
Temperature = 300 K; kT = 0.0259 eV
Ge model: exp(-gap/2kT) = 1.9e-07
```
